**Exact PAW splitting of the Hartree energy with compensation charges**

The program tests that the Hartree energy of n = ñ + Σ_a d^a equals the energy of a compensated smooth density plus one-centre corrections. Here d^a is the density difference in sphere a, and the compensation charge has the same multipole moments as d^a. The full and smooth energies come from Fourier integrals, and the on-site energies from radial integrals in real space. The program asserts that the compensated difference has no potential at a sample point outside each sphere, and that the split agrees with the direct energy for two compensation shapes. For the two-centre model both roads give 24.165521 hartree. It also asserts that the errors caused by missing multipoles, an incomplete on-site density or overlapping spheres equal those predicted by the defect identity. With point nuclei included and their self-energies omitted, the split again matches the direct result, −51.927052 hartree.

## Program and output

```python
"""
Result under test: the Hartree energy of n = n_smooth + sum_a d_a equals
  1/2 (s|s) + sum_a [ 1/2 (n_a|n_a) - 1/2 (s_a|s_a) ],
where (f|g) is the Coulomb integral with e^2 = 1 (hartree, bohr),
d_a   : density difference confined to sphere a, with channels l <= 2,
hat_a : compensation density in sphere a with the same multipoles as d_a,
s     : n_smooth + sum_a hat_a,
n_a   : n_smooth + d_a inside sphere a (one-centre expansion),
s_a   : n_smooth + hat_a inside sphere a (one-centre expansion).
Densities count electrons positively; a nucleus is a point of weight -Z.
Full and smooth energies use Fourier integrals; on-site ones use radial
integrals in real space. The model is even in y: six harmonics occur.
"""
import numpy as np
from numpy.polynomial.legendre import leggauss, legvander
from scipy.special import spherical_jn, beta, erf
from scipy import constants

HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
CHANNEL_L = np.array([0, 1, 1, 2, 2, 2])
CHANNEL_NAMES = ["00", "1z", "1x", "2zz", "2xz", "2xx-yy"]
PI = np.pi


def harmonics(directions):
    """Real orthonormal harmonics, shape (6, number of directions)."""
    x, y, z = directions.T
    return np.array([
        np.full_like(x, np.sqrt(1 / (4 * PI))),
        np.sqrt(3 / (4 * PI)) * z,
        np.sqrt(3 / (4 * PI)) * x,
        np.sqrt(5 / (16 * PI)) * (3 * z**2 - 1),
        np.sqrt(15 / (4 * PI)) * x * z,
        np.sqrt(15 / (16 * PI)) * (x**2 - y**2)])


def sphere_grid(n_theta, n_phi):
    u, wu = leggauss(n_theta)
    phi = 2 * PI * (np.arange(n_phi) + 0.5) / n_phi
    uu, pp = np.meshgrid(u, phi, indexing="ij")
    s = np.sqrt(1 - uu**2)
    d = np.stack([s * np.cos(pp), s * np.sin(pp), uu], axis=-1)
    return d.reshape(-1, 3), np.repeat(wu * 2 * PI / n_phi, n_phi)


# Fourier grid: two radial panels, split at K_SPLIT, and directions
K_SPLIT, K_MAX = 10.0, 80.0
x1, w1 = leggauss(80)
x2, w2 = leggauss(220)
k = np.concatenate([K_SPLIT * (x1 + 1) / 2,
                    K_SPLIT + (K_MAX - K_SPLIT) * (x2 + 1) / 2])
k_weight = np.concatenate([K_SPLIT * w1 / 2, (K_MAX - K_SPLIT) * w2 / 2])
k_dir, k_dir_weight = sphere_grid(140, 24)
k_harm = harmonics(k_dir)

# real-space directions
r_dir, r_dir_weight = sphere_grid(40, 64)
r_harm = harmonics(r_dir)


def fourier_pair(f, g, k_min=0.0):
    """Coulomb integral (f|g), restricted to wave numbers above k_min."""
    angular = (f.real * g.real + f.imag * g.imag) @ k_dir_weight
    return np.sum((k_weight * angular)[k > k_min]) / (2 * PI**2)


def phase(center):
    return np.exp(-1j * k[:, None] * (k_dir @ center)[None, :])


class Atom:
    def __init__(self, radius, decay, amplitudes, charge, n=60):
        self.radius, self.decay, self.charge = radius, decay, charge
        self.amplitudes = np.array(amplitudes, float)
        x, w = leggauss(n)
        self.r, self.w = radius * (x + 1) / 2, radius * w / 2
        # matrix giving the integral from 0 to each radial node
        P = legvander(x, n)
        order = np.arange(n)
        integrals = np.empty((n, n))
        integrals[:, 0] = x + 1
        integrals[:, 1:] = (P[:, 2:] - P[:, :-2]) / (2 * order[1:] + 1)
        to_coeff = ((2 * order + 1) / 2)[:, None] * P[:, :n].T * w
        self.cumulative = radius / 2 * integrals @ to_coeff
        self.bessel = [spherical_jn(l, k[:, None] * self.r)
                       * self.r**2 * self.w for l in range(3)]
        edge = 1 - (self.r / radius)**2
        self.difference = np.array([
            a * self.r**l * np.exp(-decay * self.r**2) * edge**4
            for a, l in zip(self.amplitudes, CHANNEL_L)])

    def shapes(self, power):
        """Compensation shapes normalized to unit multipole moment."""
        R, r = self.radius, self.r
        return np.array([
            2 / (R**(2 * l + 3) * beta(l + 1.5, power + 1))
            * r**l * (1 - (r / R)**2)**power for l in CHANNEL_L])

    def moments(self, components):
        return np.array([np.sum(self.w * self.r**(l + 2) * f)
                         for f, l in zip(components, CHANNEL_L)])

    def pair(self, f, g):
        """Coulomb integral of two densities confined to this sphere."""
        total = 0.0
        for fl, gl, l in zip(f, g, CHANNEL_L):
            F = self.cumulative @ (fl * self.r**(l + 2))
            G = self.cumulative @ (gl * self.r**(l + 2))
            outer = self.r**(1.0 - l) * (gl * F + fl * G)
            total += 4 * PI / (2 * l + 1) * np.sum(self.w * outer)
        return total

    def fourier(self, components, center):
        radial = np.array([4 * PI * (-1j)**int(l) * (self.bessel[l] @ f)
                           for f, l in zip(components, CHANNEL_L)])
        return (radial.T @ k_harm) * phase(center)


def gaussians(z2):
    """Smooth density: (electrons, exponent, centre)."""
    return [(2.0, 1.0, np.array([0.0, 0.0, 0.0])),
            (1.5, 1.2, np.array([0.0, 0.0, z2])),
            (0.5, 0.8, np.array([0.4, 0.0, z2 / 2]))]


def smooth_fourier(z2):
    return sum(N * np.exp(-k**2 / (4 * a))[:, None] * phase(c)
               for N, a, c in gaussians(z2))


def smooth_on_sphere(atom, center, z2):
    points = center + atom.r[:, None, None] * r_dir[None, :, :]
    value = sum(N * (a / PI)**1.5
                * np.exp(-a * np.sum((points - c)**2, axis=-1))
                for N, a, c in gaussians(z2))
    return (r_harm * r_dir_weight) @ value.T


atoms = [Atom(1.2, 6.0, [40, 8, 4, 4, 2, -1.5], 5.0),
         Atom(1.0, 8.0, [30, -6, 2, 3, 1, 1], 3.0)]


def analyse(z2=2.5, top_l=2, power=3, nuclei=False, kept_l=2):
    """Direct energy, its split, and the predicted defect of the split.
    top_l: highest compensated l; kept_l: highest l of on-site n_smooth."""
    centers = [np.zeros(3), np.array([0.0, 0.0, z2])]
    base = smooth_fourier(z2)
    full, smooth = base.copy(), base.copy()
    onsite, local = [], []
    for atom, center in zip(atoms, centers):
        Q = atom.moments(atom.difference)
        if nuclei:
            Q[0] -= atom.charge / np.sqrt(4 * PI)
        hat = (Q * (CHANNEL_L <= top_l))[:, None] * atom.shapes(power)
        one = smooth_on_sphere(atom, center, z2)
        one = one * (CHANNEL_L <= kept_l)[:, None]
        n_a, s_a = one + atom.difference, one + hat
        energy = 0.5 * atom.pair(n_a, n_a) - 0.5 * atom.pair(s_a, s_a)
        if nuclei:
            energy -= atom.charge * np.sqrt(4 * PI) * np.sum(
                atom.w * atom.r * n_a[0])
        onsite.append(energy)
        full += atom.fourier(atom.difference, center)
        smooth += atom.fourier(hat, center)
        local.append((atom, center, s_a, atom.difference - hat))
    out = {"smooth": 0.5 * fourier_pair(smooth, smooth), "onsite": onsite,
           "direct": 0.5 * fourier_pair(full, full)}
    if nuclei:
        for atom, center in zip(atoms, centers):
            out["direct"] -= atom.charge * fourier_pair(phase(center), full)
        out["direct"] += atoms[0].charge * atoms[1].charge / z2
    else:
        deltas = [a.fourier(d, c) for a, c, s, d in local]
        out["defect"] = fourier_pair(deltas[0], deltas[1]) + sum(
            fourier_pair(smooth, dk) - a.pair(s, d)
            for dk, (a, c, s, d) in zip(deltas, local))
        out["tail_full"] = 0.5 * fourier_pair(full, full, K_SPLIT)
        out["tail_smooth"] = 0.5 * fourier_pair(smooth, smooth, K_SPLIT)
    out["split"] = out["smooth"] + sum(onsite)
    out["error"] = out["direct"] - out["split"]
    return out


# Fourier road against the closed formula for Gaussian charges
Z2 = 2.5
closed = 0.0
for N, a, c in gaussians(Z2):
    for M, b, d in gaussians(Z2):
        mu, dist = a * b / (a + b), np.linalg.norm(c - d)
        kernel = (erf(np.sqrt(mu) * dist) / dist if dist > 0
                  else 2 * np.sqrt(mu / PI))
        closed += 0.5 * N * M * kernel
base_k = smooth_fourier(Z2)
numeric = 0.5 * fourier_pair(base_k, base_k)
assert abs(numeric - closed) < 1e-9

print("Model: distance %.1f bohr; e^2 = 1" % Z2)
for N, a, c in gaussians(Z2):
    print("Gaussian: %.1f electrons, exponent %.1f /bohr^2, x=%.2f z=%.2f bohr"
          % (N, a, c[0], c[2]))
print("Hartree energy of Gaussians alone: Fourier %.8f, closed %.8f hartree"
      % (numeric, closed))

# multipole normalization and the potential outside each sphere
unit = np.array([0.48, 0.60, 0.64])
electrons = sum(g[0] for g in gaussians(Z2))
for number, atom in enumerate(atoms, 1):
    shapes = atom.shapes(3)
    overlap = (r_harm * r_dir_weight) @ r_harm.T
    radial = np.array([[np.sum(atom.w * atom.r**(l + 2) * g)
                        for l in CHANNEL_L] for g in shapes])
    assert np.allclose(overlap * radial, np.eye(6), atol=1e-11)
    Q = atom.moments(atom.difference)
    electrons += np.sqrt(4 * PI) * Q[0]
    compensated = atom.difference - Q[:, None] * shapes
    distance = 1.5 * atom.radius
    points = atom.r[:, None, None] * r_dir[None, :, :]
    inverse = 1 / np.linalg.norm(distance * unit - points, axis=-1)
    volume = (atom.w * atom.r**2)[:, None] * r_dir_weight[None, :]
    before = np.sum(volume * inverse * (atom.difference.T @ r_harm))
    after = np.sum(volume * inverse * (compensated.T @ r_harm))
    series = np.sum(4 * PI / (2 * CHANNEL_L + 1) * Q
                    * harmonics(unit[None, :])[:, 0]
                    / distance**(CHANNEL_L + 1.0))
    assert abs(before - series) < 1e-8 and abs(after) < 1e-8
    assert np.min(atom.difference.T @ r_harm) >= 0
    print("Atom %d: R=%.1f bohr, decay %.1f /bohr^2, Z=%.0f"
          % (number, atom.radius, atom.decay, atom.charge))
    print("  amplitudes A_L (bohr^-(3+l)): " + ", ".join(
        "%s %.1f" % p for p in zip(CHANNEL_NAMES, atom.amplitudes)))
    print("  moments Q_L (bohr^l): " + ", ".join(
        "%s %.6f" % p for p in zip(CHANNEL_NAMES, Q)))
    print("  electrons in difference: %.6f" % (np.sqrt(4 * PI) * Q[0]))
    print("  (1/r) potential at 1.5 R: before %.8f, series %.8f /bohr"
          % (before, series))
    print("  same after compensation: %.1e /bohr" % after)
print("Total electrons: %.6f" % electrons)

# the split, for two different compensation shapes
results = {p: analyse(power=p) for p in (3, 5)}
for p, res in results.items():
    assert abs(res["error"]) < 1e-8
    print("Shape power %d: smooth %.8f, on-site %.8f and %.8f hartree"
          % (p, res["smooth"], *res["onsite"]))
    print("  sum %.8f, direct %.8f hartree, difference %.1e"
          % (res["split"], res["direct"], res["error"]))
assert abs(results[3]["smooth"] - results[5]["smooth"]) > 1e-3
main = results[3]
print("Hartree energy: %.6f hartree = %.4f eV"
      % (main["direct"], main["direct"] * HARTREE_EV))
assert main["tail_full"] > 20 * main["tail_smooth"] > 0
print("Energy from k > %.0f /bohr: full %.3e, smooth %.3e hartree"
      % (K_SPLIT, main["tail_full"], main["tail_smooth"]))

# violations: the error must equal the defect given by the identity,
# which is evaluated with the same Fourier and radial routines
violations = [("no compensation", dict(top_l=-1)),
              ("compensation l<=0 only", dict(top_l=0)),
              ("compensation l<=1 only", dict(top_l=1)),
              ("on-site smooth density l=0 only", dict(kept_l=0)),
              ("overlapping spheres, distance 1.4 bohr", dict(z2=1.4))]
print("Direct minus split when a condition is violated (hartree):")
for label, options in violations:
    res = analyse(**options)
    assert abs(res["error"] - res["defect"]) < 1e-8
    assert abs(res["error"]) > 1e-5
    print("  %s: %.8f, predicted %.8f"
          % (label, res["error"], res["defect"]))

# nuclei included, without their infinite self-energies
res = analyse(nuclei=True)
assert abs(res["error"]) < 1e-7
print("With nuclei: smooth %.8f, on-site %.8f and %.8f hartree"
      % (res["smooth"], *res["onsite"]))
print("  sum %.8f, direct %.8f hartree, difference %.1e"
      % (res["split"], res["direct"], res["error"]))
print("all tests passed")
```

Running it gives:

```
Model: distance 2.5 bohr; e^2 = 1
Gaussian: 2.0 electrons, exponent 1.0 /bohr^2, x=0.00 z=0.00 bohr
Gaussian: 1.5 electrons, exponent 1.2 /bohr^2, x=0.00 z=2.50 bohr
Gaussian: 0.5 electrons, exponent 0.8 /bohr^2, x=0.40 z=1.25 bohr
Hartree energy of Gaussians alone: Fourier 4.91288065, closed 4.91288065 hartree
Atom 1: R=1.2 bohr, decay 6.0 /bohr^2, Z=5
  amplitudes A_L (bohr^-(3+l)): 00 40.0, 1z 8.0, 1x 4.0, 2zz 4.0, 2xz 2.0, 2xx-yy -1.5
  moments Q_L (bohr^l): 00 0.646611, 1z 0.020533, 1x 0.010267, 2zz 0.002628, 2xz 0.001314, 2xx-yy -0.000985
  electrons in difference: 2.292175
  (1/r) potential at 1.5 R: before 1.28514660, series 1.28514660 /bohr
  same after compensation: 7.7e-15 /bohr
Atom 2: R=1.0 bohr, decay 8.0 /bohr^2, Z=3
  amplitudes A_L (bohr^-(3+l)): 00 30.0, 1z -6.0, 1x 2.0, 2zz 3.0, 2xz 1.0, 2xx-yy 1.0
  moments Q_L (bohr^l): 00 0.301638, 1z -0.006951, 1x 0.002317, 2zz 0.000643, 2xz 0.000214, 2xx-yy 0.000214
  electrons in difference: 1.069280
  (1/r) potential at 1.5 R: before 0.70989572, series 0.70989572 /bohr
  same after compensation: 4.4e-15 /bohr
Total electrons: 7.361456
Shape power 3: smooth 20.67253831, on-site 2.78377255 and 0.70920983 hartree
  sum 24.16552069, direct 24.16552069 hartree, difference 2.7e-13
Shape power 5: smooth 21.75576158, on-site 1.93317648 and 0.47658262 hartree
  sum 24.16552069, direct 24.16552069 hartree, difference 3.2e-14
Hartree energy: 24.165521 hartree = 657.5773 eV
Energy from k > 10 /bohr: full 1.299e-02, smooth 3.801e-05 hartree
Direct minus split when a condition is violated (hartree):
  no compensation: 5.77309840, predicted 5.77309840
  compensation l<=0 only: 0.03306956, predicted 0.03306956
  compensation l<=1 only: 0.00106719, predicted 0.00106719
  on-site smooth density l=0 only: 0.00072738, predicted 0.00072738
  overlapping spheres, distance 1.4 bohr: 0.00278750, predicted 0.00278750
With nuclei: smooth 2.56328173, on-site -39.40266280 and -15.08767105 hartree
  sum -51.92705212, direct -51.92705212 hartree, difference -6.5e-12
all tests passed
```
